# Switching barrier of a film-spanning domain at a vertical side boundary: verification in Python

```python
"""
Result under test: a film-spanning reversed domain that meets a flat vertical
side boundary at contact angle theta has the barrier
    W_side = W_free * (theta - sin(theta) cos(theta)) / pi,
    W_free = pi sigma^2 d / g   (free cylinder).
Symbols: sigma = domain-wall energy per area, d = film thickness,
g = 2 P E = driving force per volume, P = polarization, E = field,
cos(theta) = (gamma_old - gamma_new) / sigma, where gamma_old and gamma_new
are the side-boundary energies against the unswitched and reversed states.
Working units: eV and nm. The example uses round model parameters in the rough
regime of a thin hafnia capacitor.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize, minimize_scalar, root

E_CHARGE = const.e
J_M2 = 1e-18 / E_CHARGE       # J/m^2 to eV/nm^2
J_M3 = 1e-27 / E_CHARGE       # J/m^3 to eV/nm^3
K_B = const.k / E_CHARGE      # eV/K

# ---------------- chosen inputs ----------------
thickness = 5.0               # nm
polarization = 0.20           # C/m^2
field = 1.0e8                 # V/m
sigma_si = 0.030              # J/m^2
gamma_old_si = 0.215          # J/m^2
gamma_new_si = 0.200          # J/m^2
temperature = 300.0           # K
hot_temperature = 358.0       # K
attempt_rate = 1e13           # 1/s
cell = 0.5                    # nm, rough lattice cell
permittivity = 30.0           # rough relative permittivity
grain = 10.0                  # nm, rough grain diameter
breakdown = 4.0e8             # V/m, rough breakdown field

sigma = sigma_si * J_M2
delta_gamma = (gamma_old_si - gamma_new_si) * J_M2
drive_si = 2 * polarization * field
drive = drive_si * J_M3


def shape_factor(angle):
    """Derived factor multiplying the free-cylinder barrier."""
    return (angle - np.sin(angle) * np.cos(angle)) / np.pi


def segment_area(radius, angle):
    """Area of a circular segment, summed from slices parallel to its chord."""
    return quad(lambda t: 2 * (radius * np.sin(t))**2, 0, angle,
                epsabs=1e-13, epsrel=1e-13)[0]


# ---- Test 1: relax a polygon with free vertices, no arc assumed ----
def polygon_constant(angle, segments=24):
    """Minimum of (wall length - cos(angle)*contact)^2 / (4*area)."""
    t = np.linspace(0, np.pi, segments + 1)
    x_start, y_start = -1.3 * np.cos(t), 0.8 * np.sin(t)

    def objective(v):
        x = v[:segments + 1]
        y = np.concatenate(([0.0], v[segments + 1:], [0.0]))
        dx, dy = np.diff(x), np.diff(y)
        length = np.sum(np.hypot(dx, dy))
        area = 0.5 * np.sum((y[1:] + y[:-1]) * dx)
        if area <= 1e-6:
            return 1e3
        return (length - np.cos(angle) * abs(x[-1] - x[0]))**2 / (4 * area)

    start = np.concatenate((x_start, y_start[1:-1]))
    return minimize(objective, start, method="BFGS",
                    options={"maxiter": 600, "gtol": 1e-6}).fun


polygon_results = []
for degrees in (60, 90, 120):
    angle = np.radians(degrees)
    relaxed = polygon_constant(angle) / np.pi
    derived = shape_factor(angle)
    # A polygon can only lie above the smooth optimum; with 24 edges the
    # excess is of the order of the squared turning angle, below 1 percent.
    assert -1e-7 < relaxed / derived - 1 < 0.01
    polygon_results.append((degrees, relaxed, derived))

# ---- Test 2: slope of arc length against contact width at fixed area ----
def unit_area_arc(angle):
    radius = 1 / np.sqrt(segment_area(1.0, angle))
    return 2 * radius * angle, 2 * radius * np.sin(angle)


for angle in (0.6, 1.3, 2.2):
    upper, lower = unit_area_arc(angle + 1e-4), unit_area_arc(angle - 1e-4)
    slope = (upper[0] - lower[0]) / (upper[1] - lower[1])
    assert abs(slope - np.cos(angle)) < 1e-6
    assert upper[1] < lower[1]     # wider contact means smaller arc angle


# ---- Test 3: saddle of the energy in radius and free contact angle ----
def free_barrier(g):
    """Numerical maximum of the free-cylinder energy: radius and height."""
    def negative_energy(r):
        return -thickness * (2 * np.pi * r * sigma - np.pi * r**2 * g)
    best = minimize_scalar(negative_energy, bounds=(0, 5), method="bounded",
                           options={"xatol": 1e-9})
    return best.x, -best.fun


def find_saddle(difference, g, guess):
    """Stationary point of the segment energy, with its Hessian eigenvalues."""
    def energy(v):
        r, phi = v
        return thickness * (2 * r * phi * sigma
                            - difference * 2 * r * np.sin(phi)
                            - g * segment_area(r, phi))

    def gradient(v, h=1e-4):
        steps = h * np.eye(2)
        return np.array([(energy(v + s) - energy(v - s)) / (2 * h)
                         for s in steps])

    found = root(gradient, guess, tol=1e-10)
    point = found.x
    assert np.max(np.abs(gradient(point))) < 1e-6
    h = 1e-3
    hessian = np.array([(gradient(point + s) - gradient(point - s)) / (2 * h)
                        for s in h * np.eye(2)])
    return point, energy(point), np.linalg.eigvalsh((hessian + hessian.T) / 2)


r_free, w_free = free_barrier(drive)
assert abs(w_free / (np.pi * sigma**2 * thickness / drive) - 1) < 1e-8
assert abs(r_free / (sigma / drive) - 1) < 1e-5
cases = ((delta_gamma, drive, (0.9, 1.2)),
         (-delta_gamma, drive, (0.9, 1.9)),
         (delta_gamma, 0.6 * drive, (1.4, 1.2)))
saddles = []
for difference, g, guess in cases:
    point, height, curvatures = find_saddle(difference, g, np.array(guess))
    young_angle = np.arccos(difference / sigma)
    assert abs(point[1] - young_angle) < 1e-5
    assert abs(point[0] * g / sigma - 1) < 1e-5
    assert curvatures[0] < 0 < curvatures[1]
    assert abs(height / free_barrier(g)[1] - shape_factor(young_angle)) < 1e-7
    saddles.append((point, height))
(r_side, theta), w_side = saddles[0]
factor = w_side / w_free

# ---- Test 4: limits and slope of the factor ----
s = sp.symbols("s", positive=True)
f_symbolic = (s - sp.sin(s) * sp.cos(s)) / sp.pi
assert sp.limit(f_symbolic / s**3, s, 0) == sp.Rational(2, 3) / sp.pi
assert sp.simplify(sp.diff(f_symbolic, s) - 2 * sp.sin(s)**2 / sp.pi) == 0
assert f_symbolic.subs(s, sp.pi / 2) == sp.Rational(1, 2)
assert f_symbolic.subs(s, sp.pi) == 1


# ---- Test 5 and estimate: switching by whole square cells ----
def lattice_barrier(size, contact_cosine=None):
    """Highest point of the least energy at each number of reversed cells.

    This is a lower bound for any path that reverses one column at a time.
    Without a contact cosine the nucleus is free of the side boundary.
    The boundary case holds for a side boundary along a cell edge and for
    contact_cosine between 0 and 1.
    """
    scale = sigma / drive / size
    counts = np.arange(1, int(10 * scale**2) + 21)[:, None]
    widths = np.arange(1, int(8 * scale) + 11)[None, :]
    heights = (counts + widths - 1) // widths
    if contact_cosine is None:
        edges = 2 * (widths + heights)
    else:
        edges = 2 * heights + widths * (1 - contact_cosine)
    least = edges.min(axis=1)
    energies = thickness * (sigma * size * least
                            - drive * size**2 * counts[:, 0])
    return max(0.0, energies.max())


cosine = delta_gamma / sigma
fine_ratio = lattice_barrier(0.02, cosine) / lattice_barrier(0.02)
square_factor = (1 - cosine) / 2
# The finite cell leaves an error of order cell/radius, about 3 percent.
assert abs(fine_ratio / square_factor - 1) < 0.03
lattice_free = lattice_barrier(cell)
lattice_side = lattice_barrier(cell, cosine)

# ---- Test 6 and estimate: charged head of a column inside the film ----
def edge_potential(radius):
    """Potential at the rim of a disc for unit charge density and k = 1."""
    return quad(lambda b: 2 * radius * np.cos(b), -np.pi / 2, np.pi / 2)[0]


disc_constant = quad(lambda r: 2 * np.pi * r * edge_potential(r), 0, 1)[0]
assert abs(disc_constant - 8 * np.pi / 3) < 1e-9
coulomb = E_CHARGE / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
head_charge = 2 * polarization * 1e-18 / E_CHARGE             # e/nm^2


def head_cost(radius):
    """Self-energy of an equal-area charged disc plus its wall energy."""
    area = segment_area(radius, theta)
    disc_radius = np.sqrt(area / np.pi)
    electric = coulomb * disc_constant * head_charge**2 * disc_radius**3
    return electric / permittivity + sigma * area


# ---- Remaining estimates ----
def waiting_time(barrier, kelvin):
    return np.exp(barrier / (K_B * kelvin)) / attempt_rate


area_side = segment_area(r_side, theta)
contact = 2 * r_side * np.sin(theta)
depth = r_side * (1 - np.cos(theta))
low_angle = w_free * shape_factor(theta - np.radians(5))
high_angle = w_free * shape_factor(theta + np.radians(5))
# Trapped charge that compensates the old state leaves 2P to be screened.
# This screening length would cancel the whole driving force of a domain much
# wider than permittivity * length; fringe fields reduce the loss of a small one.
cancel_length = (drive_si * thickness * 1e-9 * const.epsilon_0
                 / (2 * polarization)**2)

print("INPUTS (round model parameters)")
print(f"film thickness: {thickness:.1f} nm")
print(f"polarization: {polarization * 100:.0f} uC/cm2")
print(f"field: {field / 1e8:.1f} MV/cm")
print(f"film voltage: {field * thickness * 1e-9:.2f} V")
print(f"wall energy: {sigma_si:.3f} J/m2 = {sigma:.4f} eV/nm2")
print(f"boundary energy, old state: {gamma_old_si:.3f} J/m2")
print(f"boundary energy, new state: {gamma_new_si:.3f} J/m2")
print(f"temperature: {temperature:.0f} K, kT = {K_B * temperature:.5f} eV")
print(f"attempt rate: {attempt_rate:.0e} 1/s")
print("FACTOR: angle, relaxed polygon, derived")
for degrees, relaxed, derived in polygon_results:
    print(f"{degrees} deg: {relaxed:.4f}, {derived:.4f}")
for degrees in (30, 45, 150):
    print(f"{degrees} deg: derived {shape_factor(np.radians(degrees)):.4f}")
print("CRITICAL NUCLEUS")
print(f"driving force: {drive:.4f} eV/nm3")
print(f"critical radius, free: {r_free:.4f} nm")
print(f"critical radius, side: {r_side:.4f} nm")
print(f"contact angle at saddle: {np.degrees(theta):.3f} deg")
print(f"contact width: {contact:.3f} nm")
print(f"depth from boundary: {depth:.3f} nm")
print(f"area, side nucleus: {area_side:.4f} nm2")
print(f"area, free nucleus: {np.pi * r_free**2:.4f} nm2")
print(f"barrier, free: {w_free:.4f} eV")
print(f"barrier, side: {w_side:.4f} eV")
print(f"barrier ratio from saddle: {factor:.5f}")
print(f"barrier/kT, free: {w_free / (K_B * temperature):.1f}")
print(f"barrier/kT, side: {w_side / (K_B * temperature):.1f}")
print(f"wait per site, free: {waiting_time(w_free, temperature):.1e} s")
print(f"wait per site, side: {waiting_time(w_side, temperature):.1e} s")
print("NEGLECTED EFFECTS")
print(f"cell edge (rough): {cell:.1f} nm")
print(f"side nucleus area in cells: {area_side / cell**2:.2f}")
print(f"whole-cell barrier, free: {lattice_free:.3f} eV")
print(f"whole-cell barrier, side: {lattice_side:.3f} eV")
print(f"whole-cell wait, side: {waiting_time(lattice_side, temperature):.1e} s")
print(f"square-wall factor: {square_factor:.4f}")
print(f"same from 0.02 nm cells: {fine_ratio:.4f}")
print(f"relative permittivity (rough): {permittivity:.0f}")
print(f"head cost at critical radius: {head_cost(r_side):.3f} eV")
print(f"head cost at twice that radius: {head_cost(2 * r_side):.3f} eV")
print(f"screening length cancelling drive: {cancel_length * 1e12:.1f} pm")
print(f"side barrier at angle -5 deg: {low_angle:.3f} eV")
print(f"side barrier at angle +5 deg: {high_angle:.3f} eV")
print(f"side wait at {hot_temperature:.0f} K: "
      f"{waiting_time(w_side, hot_temperature):.1e} s")
print(f"contact width / {grain:.0f} nm grain: {contact / grain:.2f}")
print(f"field / rough breakdown field: {field / breakdown:.2f}")
print("tests ok")
```

Printed output:

```
INPUTS (round model parameters)
film thickness: 5.0 nm
polarization: 20 uC/cm2
field: 1.0 MV/cm
film voltage: 0.50 V
wall energy: 0.030 J/m2 = 0.1872 eV/nm2
boundary energy, old state: 0.215 J/m2
boundary energy, new state: 0.200 J/m2
temperature: 300 K, kT = 0.02585 eV
attempt rate: 1e+13 1/s
FACTOR: angle, relaxed polygon, derived
60 deg: 0.1957, 0.1955
90 deg: 0.5007, 0.5000
120 deg: 0.8062, 0.8045
30 deg: derived 0.0288
45 deg: derived 0.0908
150 deg: derived 0.9712
CRITICAL NUCLEUS
driving force: 0.2497 eV/nm3
critical radius, free: 0.7500 nm
critical radius, side: 0.7500 nm
contact angle at saddle: 60.000 deg
contact width: 1.299 nm
depth from boundary: 0.375 nm
area, side nucleus: 0.3455 nm2
area, free nucleus: 1.7671 nm2
barrier, free: 2.2059 eV
barrier, side: 0.4313 eV
barrier ratio from saddle: 0.19550
barrier/kT, free: 85.3
barrier/kT, side: 16.7
wait per site, free: 1.1e+24 s
wait per site, side: 1.8e-06 s
NEGLECTED EFFECTS
cell edge (rough): 0.5 nm
side nucleus area in cells: 1.38
whole-cell barrier, free: 3.433 eV
whole-cell barrier, side: 0.858 eV
whole-cell wait, side: 2.6e+01 s
square-wall factor: 0.2500
same from 0.02 nm cells: 0.2500
relative permittivity (rough): 30
head cost at critical radius: 0.156 eV
head cost at twice that radius: 0.990 eV
screening length cancelling drive: 11.1 pm
side barrier at angle -5 deg: 0.344 eV
side barrier at angle +5 deg: 0.528 eV
side wait at 358 K: 1.2e-07 s
contact width / 10 nm grain: 0.13
field / rough breakdown field: 0.25
tests ok
```
